# Local-mode pairs of two weakly coupled anharmonic metal-hydrogen stretches: a numerical check

```python
# RESULT UNDER TEST: two equal Morse M-H bonds with weak bilinear coupling.
# Lower pair with two stretch quanta: splitting = sqrt(x^2 + 4 lam^2) - x,
# while the fundamentals stay split by 2|lam|. Direct two-quantum exchange
# J = x (g + f/4) adds a term linear in the coupling.
# Symbols (energies in cm^-1): w harmonic wavenumber, x anharmonicity,
# g = G'/G kinetic and f = F'/F potential coupling ratio, lam = w (g+f)/2,
# q dimensionless stretch, d its derivative matrix (p = -i d).
import math
import numpy as np
from scipy import constants as sc


def morse(w, x, nb=12):
    """Levels and matrices of q and d/dq in the lowest Morse states (sinc grid)."""
    h = 0.12
    grid = np.arange(-9.0, 16.0, h)
    k = np.arange(len(grid))
    diff = k[:, None] - k[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kin = np.where(diff == 0, math.pi**2 / (6 * h**2), sign / (h * safe)**2)
    der = np.where(diff == 0, 0.0, sign / (h * safe))
    alpha = math.sqrt(2 * x / w)
    pot = w**2 / (4 * x) * (1 - np.exp(-alpha * grid))**2
    e, c = np.linalg.eigh(w * kin + np.diag(pot))
    c = c[:, :nb]
    return e[:nb], c.T @ (grid[:, None] * c), c.T @ der @ c


def hamiltonian(bond, w, g, f):
    """Complete two-bond Hamiltonian in products of Morse states."""
    e, q, d = bond
    one = np.ones(len(e))
    return (np.diag(np.kron(e, one) + np.kron(one, e))
            + w * (f * np.kron(q, q) - g * np.kron(d, d)))


def polyad(H, N, parity):
    """Levels of given exchange parity whose main weight has N quanta."""
    nb = int(round(math.sqrt(len(H))))
    cols, quanta = [], []
    for i in range(nb):
        for j in range(i, nb):
            if i == j and parity < 0:
                continue
            v = np.zeros(nb * nb)
            v[i * nb + j] += 1
            if i != j:
                v[j * nb + i] += parity
            cols.append(v / np.linalg.norm(v))
            quanta.append(i + j)
    U = np.array(cols).T
    e, c = np.linalg.eigh(U.T @ H @ U)
    weight = (c[np.array(quanta) == N]**2).sum(axis=0)
    return e[weight > 0.5]


def signed_gap(H, N):
    """E(even) - E(odd) for the lowest pair with N quanta."""
    return polyad(H, N, 1)[0] - polyad(H, N, -1)[0]


def ladder_block(N, x, lam):
    """Levels of the N-conserving model built from ladder matrices."""
    a = np.diag(np.sqrt(np.arange(1, N + 1)), 1)
    n = np.diag(np.arange(N + 1) + 0.5)
    one = np.eye(N + 1)
    hop = np.kron(a.T, a)
    H = -x * (np.kron(n @ n, one) + np.kron(one, n @ n)) + lam * (hop + hop.T)
    keep = [i * (N + 1) + N - i for i in range(N + 1)]
    return np.linalg.eigvalsh(H[np.ix_(keep, keep)])


def pair_formula(x, lam):
    return math.sqrt(x**2 + 4 * lam**2) - x


def high_order(N, x, lam):
    return 2 * N * abs(lam)**N / ((2 * x)**(N - 1) * math.factorial(N - 1))


def element(bond, w, g, f, i, j, k, l):
    """<i j| coupling |k l> with Morse matrix elements."""
    _, q, d = bond
    return w * (f * q[i, k] * q[j, l] - g * d[i, k] * d[j, l])


def morse_block_gap(bond, w, g, f):
    """Signed gap of the two-quantum pair from the block with Morse elements."""
    e = bond[0]
    a = e[2] + e[0] + element(bond, w, g, f, 2, 0, 2, 0)
    b = 2 * e[1] + element(bond, w, g, f, 1, 1, 1, 1)
    c = element(bond, w, g, f, 2, 0, 1, 1)
    J = element(bond, w, g, f, 2, 0, 0, 2)
    return (a + J + b) / 2 - math.sqrt(((a + J - b) / 2)**2 + 2 * c**2) - (a - J)


# ---- example: GeH2 group, rough round parameters ----
w, x, f = 2200.0, 35.0, 0.001
mH, mGe, mCl = 1.008, 72.6, 35.5            # atomic mass units
rH, rCl = 1.52, 2.1                         # bond lengths, angstrom
angH, angCl = math.radians(110), math.radians(108)
T = 300.0


def geometry(r1, r2):
    s, c = math.sin(angH / 2), math.cos(angH / 2)
    S, C = math.sin(angCl / 2), math.cos(angCl / 2)
    return np.array([[0, 0, 0], [0, r1 * s, r1 * c], [0, -r2 * s, r2 * c],
                     [rCl * S, 0, -rCl * C], [-rCl * S, 0, -rCl * C]])


masses = np.array([mGe, mH, mH, mCl, mCl])

# kinetic coupling from the definition: gradients of the two bond lengths
pos, step = geometry(rH, rH), 1e-5
grad = np.zeros((2, 5, 3))
for atom in range(5):
    for axis in range(3):
        for s in (1, -1):
            moved = pos.copy()
            moved[atom, axis] += s * step
            for b in (0, 1):
                length = np.linalg.norm(moved[b + 1] - moved[0])
                grad[b, atom, axis] += s * length / (2 * step)
Gmat = np.einsum('iax,jax,a->ij', grad, grad, 1 / masses)
g = mH * math.cos(angH) / (mGe + mH)
assert abs(Gmat[0, 1] / Gmat[0, 0] - g) < 1e-7
lam = w * (g + f) / 2

# Morse levels
bond = morse(w, x)
n = np.arange(5) + 0.5
assert np.allclose(bond[0][:5], w * n - x * n**2, atol=1e-4)

# ladder model: fundamentals, two-quantum pair, higher pairs, harmonic limit
for ratio in (0.0, 0.3, 1.5, 8.0):
    e1, e2 = ladder_block(1, ratio, 1.0), ladder_block(2, ratio, 1.0)
    assert abs(e1[1] - e1[0] - 2) < 1e-10
    assert abs(e2[1] - e2[0] - pair_formula(ratio, 1.0)) < 1e-10
for N in (2, 3, 4):
    e = ladder_block(N, 1.0, 0.02)
    assert abs((e[1] - e[0]) / high_order(N, 1.0, 0.02) - 1) < 0.01
    assert np.allclose(np.diff(ladder_block(N, 0.0, 1.0)), 2)

# complete Hamiltonian of the example
H = hamiltonian(bond, w, g, f)
ground = polyad(H, 0, 1)[0]
gap1, gap2, gap3 = (signed_gap(H, N) for N in (1, 2, 3))
block2 = morse_block_gap(bond, w, g, f)
J = element(bond, w, g, f, 2, 0, 0, 2)
hop1 = element(bond, w, g, f, 1, 0, 0, 1)
assert abs(gap1 / (2 * hop1) - 1) < 0.01
assert abs(gap2 / block2 - 1) < 0.02

# removing the anharmonicity restores the normal-mode splitting
gap2_harm = signed_gap(hamiltonian(morse(w, 0.01), w, g, f), 2)
assert abs(abs(gap2_harm) / (2 * abs(lam)) - 1) < 0.01

# large w at fixed x and lam: simple law becomes exact, error falls as 1/w
errors = []
for scale in (8, 32):
    ws, gs, fs = w * scale, g / scale, f / scale
    bs = morse(ws, x)
    errors.append(abs(signed_gap(hamiltonian(bs, ws, gs, fs), 2))
                  - pair_formula(x, lam))
    Js = element(bs, ws, gs, fs, 2, 0, 0, 2)
assert 3.2 < errors[0] / errors[1] < 4.8
assert abs(errors[1]) < 0.02 * pair_formula(x, lam)
assert abs(Js / (x * (gs + fs / 4)) - 1) < 0.01
assert abs(bs[1][0, 2]**2 / (x / (4 * ws)) - 1) < 0.01

# very weak coupling: the direct exchange takes over
weak = 0.05
gap_weak = abs(signed_gap(hamiltonian(bond, w, weak * g, weak * f), 2))
simple_weak = pair_formula(x, weak * lam)
assert abs(gap_weak / abs(morse_block_gap(bond, w, weak * g, weak * f)) - 1) < 0.02
assert gap_weak > 3 * simple_weak
lam_cross = abs(J) * x / abs(lam)

# transfer of two quanta from one bond to the other
c_cm = sc.c * 100
time1, time2 = 1 / (2 * c_cm * abs(gap1)), 1 / (2 * c_cm * abs(gap2))
vals, vecs = np.linalg.eigh(H)
nb = len(bond[0])
i20, i02 = 2 * nb, 2


def transferred(t):
    phase = np.exp(-2j * math.pi * c_cm * (vals - ground) * t)
    return abs(np.sum(vecs[i02] * phase * vecs[i20]))**2


P_early, P_late = transferred(time1), transferred(time2)
assert P_late > 0.9 and P_early < 0.15

# unequal bonds: wavenumber difference delta
delta = 0.5
num = np.arange(nb)
tilt = 0.5 * delta * (num[:, None] - num[None, :]).ravel()
ev, cv = np.linalg.eigh(H + np.diag(tilt))
two = np.argsort(cv[i20]**2 + cv[i02]**2)[-2:]
gap_tilt = abs(ev[two[0]] - ev[two[1]])
tilt_formula = math.sqrt(gap2**2 + 4 * delta**2)
assert abs(gap_tilt / tilt_formula - 1) < 0.02

# resonance with the bend overtone; W = <one stretch quantum|H|two bend quanta>
wb, W = 850.0, 15.0


def with_bend(N, W):
    """Signed pair gap of the ladder model with a shared bend."""
    st = [(i, j, 2 * (N - i - j)) for i in range(N + 1) for j in range(N + 1 - i)]
    M = np.zeros((len(st), len(st)))
    for r, (i, j, b) in enumerate(st):
        M[r, r] = w * (i + j) - x * (i * i + i + j * j + j) + wb * b
        if i > 0:
            if (i - 1, j + 1, b) in st:
                s = st.index((i - 1, j + 1, b))
                M[r, s] = M[s, r] = lam * math.sqrt(i * (j + 1))
            s = st.index((i - 1, j, b + 2))
            M[r, s] = M[s, r] = W * math.sqrt(i * (b + 1) * (b + 2) / 2)
        if j > 0:
            s = st.index((i, j - 1, b + 2))
            M[r, s] = M[s, r] = W * math.sqrt(j * (b + 1) * (b + 2) / 2)
    e, c = np.linalg.eigh(M)
    u, v = c[st.index((N, 0, 0))], c[st.index((0, N, 0))]
    return e[np.argmax((u + v)**2)] - e[np.argmax((u - v)**2)]


detuning = w - 2 * x - 2 * wb
bend1, bend2 = with_bend(1, W), with_bend(2, W)
assert abs(with_bend(2, 0.0) + pair_formula(x, lam)) < 1e-8
assert abs((bend1 - 2 * lam) / (2 * W**2 / (detuning + lam)) - 1) < 0.02

# rotation: a stretched bond tilts the inertia axes, oppositely for the two bonds
kT = sc.k * T / (sc.h * c_cm)
mu = mH * mGe / (mH + mGe) * sc.atomic_mass
q_unit = math.sqrt(sc.hbar / (mu * 2 * math.pi * c_cm * w)) * 1e10
dr = (bond[1][2, 2] - bond[1][0, 0]) * q_unit


def inertia(p):
    p = p - masses @ p / masses.sum()
    return np.einsum('a,ax,ax->', masses, p, p) * np.eye(3) - (p.T * masses) @ p


I0 = inertia(geometry(rH, rH))
tilt_inv = np.linalg.inv(inertia(geometry(rH + dr, rH)))[1, 2]
rot = 2 * kT * abs(tilt_inv) * math.sqrt(I0[1, 1] * I0[2, 2])

mol = masses.sum() * sc.atomic_mass
over = polyad(H, 2, 1)[0] - ground
doppler = over * math.sqrt(8 * math.log(2) * sc.k * T / (mol * sc.c**2))
pressure, sigma = 10.0, 1e-18
density = pressure * sc.torr / (sc.k * T)
t_coll = 1 / (density * sigma * math.sqrt(16 * sc.k * T / (math.pi * mol)))
fund = polyad(H, 1, 1)[0] - ground
meV = sc.h * c_cm / sc.e * 1000

print(f"harmonic wavenumber w = {w:.0f} cm^-1, anharmonicity x = {x:.0f} cm^-1")
print(f"masses H, Ge, Cl = {mH}, {mGe}, {mCl} u; H-Ge-H angle = {math.degrees(angH):.0f} deg")
print(f"kinetic ratio g = {g:.6f}, potential ratio f = {f:.4f}")
print(f"lambda: kinetic {w*g/2:.3f}, potential {w*f/2:.3f}, total {lam:.3f} cm^-1")
print(f"x/|lambda| = {x/abs(lam):.2f}")
for ratio in (0.0, 0.5, 1.5, 5.0, 10.0):
    e = ladder_block(2, ratio, 1.0)
    print(f"ladder model, x/|lambda| = {ratio:4.1f}: N=2 gap/(2|lambda|) = {(e[1]-e[0])/2:.4f}")
print(f"fundamentals even, odd = {fund:.3f}, {polyad(H,1,-1)[0]-ground:.3f} cm^-1")
print(f"N=2 pair even, odd = {over:.3f}, {polyad(H,2,-1)[0]-ground:.3f} cm^-1")
print(f"N=2 upper even level = {polyad(H,2,1)[1]-ground:.3f} cm^-1")
print(f"N=1 splitting: 2|lambda| = {2*abs(lam):.3f}, complete = {abs(gap1):.3f} cm^-1")
print(f"N=2 splitting, simple law = {pair_formula(x,lam):.4f} cm^-1")
print(f"N=2 splitting, Morse-element block = {abs(block2):.4f} cm^-1")
print(f"N=2 splitting, complete = {abs(gap2):.4f} cm^-1 = {abs(gap2)*meV:.4f} meV")
print(f"N=2 splitting, nearly harmonic bonds (x = 0.01 cm^-1) = {abs(gap2_harm):.3f} cm^-1")
print(f"complete N=2 splitting / complete N=1 splitting = {abs(gap2/gap1):.4f}")
print(f"N=3 splitting: high-order law = {high_order(3,x,lam):.5f}, complete = {abs(gap3):.5f} cm^-1")
print(f"one-quantum exchange <10|V|01> = {hop1:.4f} cm^-1")
print(f"<20|V|11>/sqrt(2) = {abs(element(bond,w,g,f,2,0,1,1))/math.sqrt(2):.4f} cm^-1 (magnitude)")
print(f"direct exchange J: Morse elements {J:.4f}, leading formula {x*(g+f/4):.4f} cm^-1")
print(f"|lambda| where lambda^2/x equals |J| = {lam_cross:.3f} cm^-1")
print(f"coupling times {weak}: simple law {simple_weak:.5f}, complete {gap_weak:.5f} cm^-1")
print(f"coupling times {weak}: 2|J| = {2*weak*abs(J):.5f} cm^-1")
print(f"error of simple law at 8w, 32w = {errors[0]:.5f}, {errors[1]:.5f} cm^-1")
print(f"transfer time N=1 = {time1*1e12:.2f} ps, N=2 = {time2*1e12:.2f} ps")
print(f"two quanta transferred after N=1 time = {P_early:.4f}, after N=2 time = {P_late:.4f}")
print(f"bond difference {delta} cm^-1: gap = {gap_tilt:.4f}, formula = {tilt_formula:.4f} cm^-1")
print(f"bend {wb:.0f} cm^-1, coupling W = {W:.0f} cm^-1, detuning = {detuning:.0f} cm^-1")
print(f"ladder model with bend: N=1 gap = {abs(bend1):.3f}, N=2 gap = {abs(bend2):.4f} cm^-1")
print(f"bond lengths Ge-H, Ge-Cl = {rH}, {rCl} angstrom; Cl-Ge-Cl = {math.degrees(angCl):.0f} deg")
print(f"mean bond lengthening with two quanta = {dr:.4f} angstrom")
print(f"static classical estimate of rotational detuning, averaging to zero in free rotation, at {T:.0f} K (size) = {rot:.3f} cm^-1")
print(f"Doppler full width of the overtone at {T:.0f} K = {doppler:.4f} cm^-1")
print(f"collision interval at {pressure:.0f} Torr, cross-section {sigma*1e18:.0f} nm^2 = {t_coll*1e9:.1f} ns")
print(f"Boltzmann factor of one stretch quantum at {T:.0f} K = {math.exp(-fund/kT):.2e}")
print("tests ok")
```

Output:

```
harmonic wavenumber w = 2200 cm^-1, anharmonicity x = 35 cm^-1
masses H, Ge, Cl = 1.008, 72.6, 35.5 u; H-Ge-H angle = 110 deg
kinetic ratio g = -0.004684, potential ratio f = 0.0010
lambda: kinetic -5.152, potential 1.100, total -4.052 cm^-1
x/|lambda| = 8.64
ladder model, x/|lambda| =  0.0: N=2 gap/(2|lambda|) = 1.0000
ladder model, x/|lambda| =  0.5: N=2 gap/(2|lambda|) = 0.7808
ladder model, x/|lambda| =  1.5: N=2 gap/(2|lambda|) = 0.5000
ladder model, x/|lambda| =  5.0: N=2 gap/(2|lambda|) = 0.1926
ladder model, x/|lambda| = 10.0: N=2 gap/(2|lambda|) = 0.0990
fundamentals even, odd = 2126.284, 2133.863 cm^-1
N=2 pair even, odd = 4189.251, 4190.297 cm^-1
N=2 upper even level = 4261.069 cm^-1
N=1 splitting: 2|lambda| = 8.104, complete = 7.578 cm^-1
N=2 splitting, simple law = 0.9260 cm^-1
N=2 splitting, Morse-element block = 1.0461 cm^-1
N=2 splitting, complete = 1.0458 cm^-1 = 0.1297 meV
N=2 splitting, nearly harmonic bonds (x = 0.01 cm^-1) = 8.094 cm^-1
complete N=2 splitting / complete N=1 splitting = 0.1380
N=3 splitting: high-order law = 0.04073, complete = 0.08408 cm^-1
one-quantum exchange <10|V|01> = -3.7887 cm^-1
<20|V|11>/sqrt(2) = 3.6571 cm^-1 (magnitude)
direct exchange J: Morse elements -0.1467, leading formula -0.1552 cm^-1
|lambda| where lambda^2/x equals |J| = 1.267 cm^-1
coupling times 0.05: simple law 0.00235, complete 0.01658 cm^-1
coupling times 0.05: 2|J| = 0.01467 cm^-1
error of simple law at 8w, 32w = 0.01589, 0.00399 cm^-1
transfer time N=1 = 2.20 ps, N=2 = 15.95 ps
two quanta transferred after N=1 time = 0.0480, after N=2 time = 0.9841
bond difference 0.5 cm^-1: gap = 1.4433, formula = 1.4469 cm^-1
bend 850 cm^-1, coupling W = 15 cm^-1, detuning = 430 cm^-1
ladder model with bend: N=1 gap = 7.050, N=2 gap = 0.6796 cm^-1
bond lengths Ge-H, Ge-Cl = 1.52, 2.1 angstrom; Cl-Ge-Cl = 108 deg
mean bond lengthening with two quanta = 0.0704 angstrom
static classical estimate of rotational detuning, averaging to zero in free rotation, at 300 K (size) = 0.245 cm^-1
Doppler full width of the overtone at 300 K = 0.0043 cm^-1
collision interval at 10 Torr, cross-section 1 nm^2 = 10.5 ns
Boltzmann factor of one stretch quantum at 300 K = 3.73e-05
tests ok
```
